# Symmetries of the two-particle susceptibility and the four Bethe-Salpeter channels: a numerical check

```python
"""
Result under test: symmetry relations of the two-particle Green's function of one
interacting orbital, and the splitting of the Bethe-Salpeter equations into
density (d), magnetic (m), singlet (s) and triplet (t) channels.

G4_{1234} = Fourier transform of <T c+_1(t1) c_2(t2) c+_3(t3) c_4(0)>, with phases
exp(-i nu1 t1 + i nu2 t2 - i nu3 t3) and nu1 + nu3 = nu2 + nu4.
Particle-hole labels: (nu1, nu2, nu3, nu4) = (nu, nu+w, nu'+w, nu').
chi = G4 minus the product of the averages <c+_1 c_2><c+_3 c_4>.
F: chi = bubble - G(nu)G(nu+w) F G(nu')G(nu'+w).  A = F_{up up dn dn}, B = F_{up dn dn up}.
F_d = 2A+B, F_m = B, F_s = A-B, F_t = A+B.
Integers n, p label nu = (2n+1)pi/beta and nu' = (2p+1)pi/beta; m labels w = 2 pi m/beta.
Model: Anderson impurity with one bath level; energies in units of the hybridization V.
"""
import itertools
import numpy as np

beta, V, U, eps_d, eps_b = 4.0, 1.0, 2.0, -0.7, 0.3
UP, DN = 0, 1
ALL_SPINS = list(itertools.product((UP, DN), repeat=4))
PERMS = [(p, round(np.linalg.det(np.eye(3)[list(p)])))
         for p in itertools.permutations(range(3))]


def fermionic(n):
    return (2 * np.asarray(n) + 1) * np.pi / beta


def annihilators():
    lower, string, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    result = []
    for mode in range(4):
        op = np.eye(1)
        for factor in [string] * mode + [lower] + [one] * (3 - mode):
            op = np.kron(op, factor)
        result.append(op)
    return result


modes = annihilators()
imp, bath = modes[:2], modes[2:]
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def hamiltonian(u, field_imp=(0, 0, 0), field_bath=(0, 0, 0), shift_dn=0.0):
    num = [c.T @ c for c in imp]
    h = eps_d * (num[0] + num[1]) + u * num[0] @ num[1] + shift_dn * num[1] + 0j
    for s in (UP, DN):
        hop = imp[s].T @ bath[s]
        h = h + eps_b * bath[s].T @ bath[s] + V * (hop + hop.T)
    for field, site in ((field_imp, imp), (field_bath, bath)):
        zeeman = 0.5 * np.einsum('k,kab->ab', np.array(field, float), PAULI)
        for a in (UP, DN):
            for b in (UP, DN):
                h = h + zeeman[a, b] * site[a].T @ site[b]
    return h


class Model:
    def __init__(self, h):
        self.E, vec = np.linalg.eigh(h)
        self.E = self.E - self.E[0]
        self.w = np.exp(-beta * self.E)
        self.Z = self.w.sum()
        self.c = [vec.conj().T @ op @ vec for op in imp]
        self.cd = [op.conj().T for op in self.c]

    def occupation(self, s):
        return (self.w * np.diag(self.cd[s] @ self.c[s]).real).sum() / self.Z

    def G(self, n, a=UP, b=UP):
        gap = 1j * fermionic(n)[..., None, None] + self.E[:, None] - self.E[None, :]
        weight = self.c[a] * self.cd[b].T * (self.w[:, None] + self.w[None, :])
        return (weight / gap).sum(axis=(-1, -2)) / self.Z

    def ordered(self, A, B, C, D, fa, fb, fc):
        """Spectral form of one time ordering: divided difference of exp at 4 points."""
        w = self.w
        base = -beta * self.E[None, :]
        x0 = base + 0j
        x1 = base + 1j * beta * fa[:, None]
        x2 = base + 1j * beta * (fa + fb)[:, None]
        x3 = base + 1j * beta * (fa + fb + fc)[:, None]

        def diff(p, q):
            return p[:, :, None] - q[:, None, :]

        def slope(gap):
            near = np.abs(gap) < 1e-5
            regular = (w[:, None] - w[None, :]) / np.where(near, 1.0, gap)
            return np.where(near, np.sqrt(w[:, None] * w[None, :]), regular)

        def trace(P, Q):
            return np.einsum('nij,nji->n', P, Q)

        D30 = D / diff(x3, x0)
        C32 = -C / diff(x2, x3)
        A10 = -A / diff(x0, x1)
        B12 = -B * (w[:, None] + w[None, :]) / diff(x1, x2)
        CD = C @ D30
        total = (trace(-slope(diff(x1, x3)) * (B @ C32), D30 @ A)
                 - trace(A @ B12, C32 @ D30) - trace(A10 @ B12, CD)
                 + trace(slope(diff(x0, x2)) * (A10 @ B), CD))
        return beta**3 * total / self.Z

    def G4(self, spins, n1, n2, n3):
        n1, n2, n3 = np.broadcast_arrays(n1, n2, n3)
        freq = [-fermionic(n1).ravel(), fermionic(n2).ravel(), -fermionic(n3).ravel()]
        ops = [self.cd[spins[0]], self.c[spins[1]], self.cd[spins[2]]]
        total = 0
        for p, sign in PERMS:
            total = total + sign * self.ordered(*[ops[i] for i in p], self.c[spins[3]],
                                                *[freq[i] for i in p])
        return total.reshape(n1.shape)

    def G4_quadrature(self, spins, n1, n2, n3, nodes=16):
        """Same quantity by direct integration over the imaginary times."""
        x, g = np.polynomial.legendre.leggauss(nodes)
        x, g = (x + 1) / 2, g / 2
        a, b, c = [q.ravel() for q in np.meshgrid(x, x, x, indexing='ij')]
        weight = np.einsum('i,j,k->ijk', g, g, g).ravel()
        t1 = beta * a
        t2 = t1 * b
        t3 = t2 * c
        weight = weight * beta * t1 * t2
        e0, e1, e2, e3 = [np.exp(-t[:, None] * self.E)
                          for t in (beta - t1, t1 - t2, t2 - t3, t3)]
        ops = [self.cd[spins[0]], self.c[spins[1]], self.cd[spins[2]]]
        freq = [-fermionic(n1), fermionic(n2), -fermionic(n3)]
        total = 0
        for p, sign in PERMS:
            A, B, C = [ops[i] for i in p]
            X = (e0[:, :, None] * A * e1[:, None, :]) @ (B * e2[:, None, :])
            X = X @ (C * e3[:, None, :])
            corr = np.einsum('nil,li->n', X, self.c[spins[3]])
            phase = np.exp(1j * (freq[p[0]] * t1 + freq[p[1]] * t2 + freq[p[2]] * t3))
            total = total + sign * (weight * phase * corr).sum()
        return total / self.Z

    def chi(self, spins, n, p, m):
        s1, s2, s3, s4 = spins
        n, p, m = np.broadcast_arrays(n, p, m)
        product = beta * (m == 0) * self.G(n, s2, s1) * self.G(p, s4, s3)
        return self.G4(spins, n, n + m, p + m) - product

    def F(self, spins, n, p, m):
        s1, s2, s3, s4 = spins
        n, p, m = np.broadcast_arrays(n, p, m)
        bubble = -beta * (n == p) * self.G(n, s4, s1) * self.G(n + m, s2, s3)
        legs = self.G(n) * self.G(n + m) * self.G(p) * self.G(p + m)
        return -(self.chi(spins, n, p, m) - bubble) / legs


def show(label, z, unit):
    print(f"{label}: {z.real:+.5f} {z.imag:+.5f}i {unit}")


UUUU, UUDD, UDDU = (UP,) * 4, (UP, UP, DN, DN), (UP, DN, DN, UP)
model = Model(hamiltonian(U))
print(f"U = {U}, eps_d = {eps_d}, eps_b = {eps_b} (units of V); beta = {beta} 1/V")
print(f"impurity occupation per spin: {model.occupation(UP):.5f}")

# ---- spectral sum against direct time integration
worst = 0
for spins in (UUUU, UUDD, UDDU):
    for n, p, m in ((0, 1, 2), (0, 0, 0), (-1, 1, 0)):
        direct = model.G4_quadrature(spins, n, n + m, p + m)
        spectral = model.G4(spins, np.array([n]), n + m, p + m)[0]
        worst = max(worst, abs(direct - spectral))
assert worst < 1e-6
print(f"spectral sum vs time integration, largest difference: {worst:.1e} V^-3")

# ---- frequency points, including w = 0 and nu = nu'
pts = np.array([(0, 1, 2), (0, 0, 0), (0, 1, 0), (1, 1, 2), (-2, 1, 1),
                (0, -1, 3), (2, -3, -1), (-1, 0, 2)])
n, p, m = pts.T


# ---- noninteracting limit: only the bubble survives
def G0(k):
    iv = 1j * fermionic(k)
    return 1 / (iv - eps_d - V**2 / (iv - eps_b))


free = Model(hamiltonian(0.0))
assert np.allclose(free.chi(UUUU, n, p, m), -beta * (n == p) * G0(n) * G0(n + m), atol=1e-9)
assert np.allclose(free.chi(UUDD, n, p, m), 0, atol=1e-9)


# ---- which relation needs which symmetry
def deviations(mod):
    n1, n2, n3, n4 = n, n + m, p + m, p
    table = {s: mod.G4(s, n1, n2, n3) for s in ALL_SPINS}
    scale = max(np.abs(v).max() for v in table.values())
    cross = reverse = conj = su2 = 0
    for s, val in table.items():
        a, b, c, d = s
        cross = max(cross, np.abs(val + mod.G4((a, d, c, b), n1, n4, n3)).max(),
                    np.abs(val - mod.G4((c, d, a, b), n3, n4, n1)).max())
        reverse = max(reverse, np.abs(val - mod.G4((d, c, b, a), n4, n3, n2)).max())
        mirrored = mod.G4((d, c, b, a), -1 - n4, -1 - n3, -1 - n2)
        conj = max(conj, np.abs(val.conj() - mirrored).max())
        form = table[UUDD] * (a == b) * (c == d) + table[UDDU] * (a == d) * (b == c)
        su2 = max(su2, np.abs(val - form).max())
    return np.array([cross, conj, reverse, su2]) / scale


dev_sym = deviations(model)
dev_z = deviations(Model(hamiltonian(U, (0, 0, 0.8), (0, 0, 0.8))))
dev_nc = deviations(Model(hamiltonian(U, (0.8, 0, 0.3), (0, 0.9, 0.3))))
print("relative violation of: crossing, conjugation, reversal, SU(2) form")
for name, dev in (("no field", dev_sym), ("field along z, 0.8 V", dev_z),
                  ("non-collinear: imp (0.8,0,0.3) V, bath (0,0.9,0.3) V", dev_nc)):
    print(f"  {name}: " + ", ".join(f"{x:.1e}" for x in dev))
assert dev_sym.max() < 1e-9
assert dev_z[:3].max() < 1e-9 and dev_z[3] > 1e-3
assert dev_nc[:2].max() < 1e-9 and dev_nc[2:].min() > 1e-3

# ---- crossing written for chi (with disconnected terms) and for F
G = model.G
left = model.chi(UUUU, n, p, m) + model.chi(UUUU, n, n + m, p - n)
right = -beta * ((m == 0) * G(n) * G(p) + (n == p) * G(n) * G(n + m))
assert np.allclose(left, right, atol=1e-9)
A_pts, B_pts = model.F(UUDD, n, p, m), model.F(UDDU, n, p, m)
assert np.allclose(B_pts, -model.F(UUDD, n, n + m, p - n), atol=1e-7)
assert np.allclose(model.F(UUUU, n, p, m), A_pts + B_pts, atol=1e-7)
assert np.allclose(A_pts, model.F(UUDD, p, n, m), atol=1e-7)

# ---- worked point
print("worked point: nu = pi/beta, nu' = 3pi/beta, w = 4pi/beta")
print(f"  nu, nu', w = {fermionic(0):.5f}, {fermionic(1):.5f}, {4*np.pi/beta:.5f} V")
for k in range(4):
    show(f"  G at (2*{k}+1)pi/beta", G(np.array([k]))[0], "1/V")
for name, s in (("up up", UUUU), ("up dn", UUDD), ("transverse", UDDU)):
    show(f"  chi {name}", model.chi(s, n, p, m)[0], "V^-3")
A, B = A_pts[0], B_pts[0]
for name, val in (("A = F_updn", A), ("B = transverse F", B), ("F_d", 2 * A + B),
                  ("F_m", B), ("F_s", A - B), ("F_t = F_upup", A + B)):
    show("  " + name, val, "V")
show("  F_updn at crossed point (nu, nu+w, nu'-nu)", model.F(UUDD, [0], [2], [1])[0], "V")
pauli_zero = model.F(UUUU, [0], [1], [1])[0]
A_self = model.F(UUDD, [0], [1], [1])[0]
assert abs(pauli_zero) < 1e-8 and abs(A_self) > 1e-2
print(f"self-crossed point w = 2pi/beta: |F_upup| = {abs(pauli_zero):.1e} V,"
      f" |F_updn| = {abs(A_self):.5f} V")

# ---- frequency sum of chi_updn against the static response to a level shift
half = 28
grid = np.arange(-half, half)
chi_box = model.chi(UUDD, grid[:, None], grid[None, :], 0)
sums = []
for size in (7, 14, 28):
    cut = slice(half - size, half + size)
    sums.append(chi_box[cut, cut].sum().real / beta**2)
extrapolated = (8 * sums[2] - 6 * sums[1] + sums[0]) / 3
step = 1e-4
response = -(Model(hamiltonian(U, shift_dn=step)).occupation(UP)
             - Model(hamiltonian(U, shift_dn=-step)).occupation(UP)) / (2 * step)
print("static chi_updn, boxes of 14, 28, 56 frequencies: "
      + ", ".join(f"{x:.5f}" for x in sums) + " 1/V")
print(f"  extrapolated {extrapolated:.5f}, from level shift {response:.5f} 1/V")
assert abs(extrapolated - response) < 1e-2 * abs(response)

# ---- signs and factors of both ladders: second order in U from diagonalization
u = 0.005
plus, minus = Model(hamiltonian(u)), Model(hamiltonian(-u))
inner = np.arange(-100000, 100000)


def ph_bubble(k):
    return (G0(inner) * G0(inner + k)).sum() / beta


def pp_bubble(k):
    return (G0(inner) * G0(k - 1 - inner)).sum() / beta


first = (plus.F(UUDD, n, p, m) - minus.F(UUDD, n, p, m)) / (2 * u)
assert np.allclose(first, 1, atol=1e-3)
second_ud = (plus.F(UUDD, n, p, m) + minus.F(UUDD, n, p, m)) / (2 * u**2)
second_uu = (plus.F(UUUU, n, p, m) + minus.F(UUUU, n, p, m)) / (2 * u**2)
ladder_ud = np.array([-ph_bubble(b - a) - pp_bubble(a + b + c + 1) for a, b, c in pts])
ladder_uu = np.array([ph_bubble(c) - ph_bubble(b - a) for a, b, c in pts])
assert np.allclose(second_ud, ladder_ud, atol=1e-3)
assert np.allclose(second_uu, ladder_uu, atol=1e-3)
print("U^2 coefficients at the worked point")
show("  F_updn from diagonalization", second_ud[0], "1/V")
show("  F_updn from ladders", ladder_ud[0], "1/V")
show("  F_upup from diagonalization", second_uu[0], "1/V")
show("  F_upup from ladders", ladder_uu[0], "1/V")


# ---- Bethe-Salpeter equations in a finite frequency box
def irreducible(F, pair):
    """Solve F = Gamma + Gamma diag(pair) F for Gamma."""
    return np.linalg.solve((np.eye(len(F)) + pair[:, None] * F).T, F.T).T


CONSERVING = [s for s in ALL_SPINS if s[0] + s[2] == s[1] + s[3]]
N = 10

# particle-hole, w = 2pi/beta: rows (spin1, spin2, nu), columns (spin4, spin3, nu')
k = np.arange(-N, N)
K = len(k)
ph = {s: model.F(s, k[:, None], k[None, :], 1) for s in CONSERVING}
pair = G(k) * G(k + 1) / beta
full = np.zeros((4, K, 4, K), complex)
for (a, b, c, d), val in ph.items():
    full[2 * a + b, :, 2 * d + c, :] = val
gam = irreducible(full.reshape(4 * K, 4 * K), np.tile(pair, 4)).reshape(4, K, 4, K)
F_d, F_m = ph[UUUU] + ph[UUDD], ph[UUUU] - ph[UUDD]
gam_d, gam_m = irreducible(F_d, pair), irreducible(F_m, pair)
err_ph = max(np.abs(gam[0, :, 0] + gam[0, :, 3] - gam_d).max(),
             np.abs(gam[0, :, 0] - gam[0, :, 3] - gam_m).max(),
             np.abs(gam[1, :, 1] - gam_m).max())
assert err_ph < 1e-6

# particle-particle, Omega = 2pi/beta: rows (spin1, spin3, nu), columns (spin4, spin2, nu')
q = np.arange(-N, N + 1)
Q = len(q)
pp = {s: model.F(s, q[:, None], q[None, :], -q[:, None] - q[None, :]) for s in CONSERVING}
pair_pp = G(q) * G(-q) / beta
full = np.zeros((4, Q, 4, Q), complex)
for (a, b, c, d), val in pp.items():
    full[2 * a + c, :, 2 * d + b, :] = val
gam = irreducible(full.reshape(4 * Q, 4 * Q), np.tile(pair_pp / 2, 4)).reshape(4, Q, 4, Q)
F_s, F_t = pp[UUDD] - pp[UDDU], pp[UUDD] + pp[UDDU]
gam_s, gam_t = irreducible(F_s, -pair_pp / 2), irreducible(F_t, pair_pp / 2)
gam_ud = gam[1, :, 2]
err_pp = max(np.abs(gam_ud - gam[1, :, 1] - gam_s).max(),
             np.abs(gam_ud + gam[1, :, 1] - gam_t).max(),
             np.abs(gam[0, :, 0] - gam_t).max())
assert err_pp < 1e-6
assert np.allclose(gam_s[:, ::-1], gam_s, atol=1e-6)
assert np.allclose(gam_t[:, ::-1], -gam_t, atol=1e-6)
rebuilt = gam_ud - gam_ud[:, ::-1] @ (pair_pp[:, None] * pp[UUDD])
assert np.allclose(rebuilt, pp[UUDD], atol=1e-6)
print(f"full spin matrix vs decoupled Gamma: ph {err_ph:.1e} V, pp {err_pp:.1e} V")

# box dependence of the irreducible vertices at nu = pi/beta, nu' = 3pi/beta
i, j = N, N + 1
cut = slice(N // 2, K - N // 2)
cut_pp = slice(N // 2, Q - N // 2)
print(f"Gamma at nu = pi/beta, nu' = 3pi/beta; w = 2pi/beta (d, m), Omega = 2pi/beta (s, t)")
print(f"  boxes: ph {K // 2} and {K}, pp {Q - 2 * (N // 2)} and {Q} frequencies")
for name, F, big, pr, c in (("d", F_d, gam_d, pair, cut), ("m", F_m, gam_m, pair, cut),
                            ("s", F_s, gam_s, -pair_pp / 2, cut_pp),
                            ("t", F_t, gam_t, pair_pp / 2, cut_pp)):
    small = irreducible(F[c, c], pr[c])[i - N // 2, j - N // 2]
    show(f"  F_{name}", F[i, j], "V")
    show(f"  Gamma_{name} small box", small, "V")
    show(f"  Gamma_{name} large box", big[i, j], "V")

print("every check passed")
```

It prints:

```
U = 2.0, eps_d = -0.7, eps_b = 0.3 (units of V); beta = 4.0 1/V
impurity occupation per spin: 0.48349
spectral sum vs time integration, largest difference: 1.6e-12 V^-3
relative violation of: crossing, conjugation, reversal, SU(2) form
  no field: 4.0e-16, 2.7e-16, 2.7e-16, 4.1e-16
  field along z, 0.8 V: 2.9e-16, 1.6e-16, 1.6e-16, 2.2e-01
  non-collinear: imp (0.8,0,0.3) V, bath (0,0.9,0.3) V: 4.1e-16, 3.8e-16, 3.9e-01, 3.4e-01
worked point: nu = pi/beta, nu' = 3pi/beta, w = 4pi/beta
  nu, nu', w = 0.78540, 2.35619, 3.14159 V
  G at (2*0+1)pi/beta: +0.03587 -0.49348i 1/V
  G at (2*1+1)pi/beta: -0.02345 -0.33662i 1/V
  G at (2*2+1)pi/beta: -0.01252 -0.22926i 1/V
  G at (2*3+1)pi/beta: -0.00733 -0.17143i 1/V
  chi up up: -0.00209 +0.00031i V^-3
  chi up dn: -0.01713 +0.00194i V^-3
  chi transverse: +0.01504 -0.00164i V^-3
  A = F_updn: +2.62099 -0.04890i V
  B = transverse F: -2.29977 +0.03261i V
  F_d: +2.94222 -0.06519i V
  F_m: -2.29977 +0.03261i V
  F_s: +4.92077 -0.08151i V
  F_t = F_upup: +0.32122 -0.01629i V
  F_updn at crossed point (nu, nu+w, nu'-nu): +2.29977 -0.03261i V
self-crossed point w = 2pi/beta: |F_upup| = 1.8e-15 V, |F_updn| = 2.61619 V
static chi_updn, boxes of 14, 28, 56 frequencies: -0.13800, -0.15522, -0.16438 1/V
  extrapolated -0.17391, from level shift -0.17387 1/V
U^2 coefficients at the worked point
  F_updn from diagonalization: +0.08358 +0.06074i 1/V
  F_updn from ladders: +0.08358 +0.06074i 1/V
  F_upup from diagonalization: +0.05784 -0.00000i 1/V
  F_upup from ladders: +0.05784 -0.00000i 1/V
full spin matrix vs decoupled Gamma: ph 1.2e-13 V, pp 3.5e-13 V
Gamma at nu = pi/beta, nu' = 3pi/beta; w = 2pi/beta (d, m), Omega = 2pi/beta (s, t)
  boxes: ph 10 and 20, pp 11 and 21 frequencies
  F_d: +2.61590 -0.03882i V
  Gamma_d small box: +3.33826 -0.09763i V
  Gamma_d large box: +3.41111 -0.09746i V
  F_m: -2.61590 +0.03882i V
  Gamma_m small box: -2.16984 +0.00344i V
  Gamma_m large box: -2.08260 +0.00430i V
  F_s: +4.55564 +0.22132i V
  Gamma_s small box: +5.40030 -0.05053i V
  Gamma_s large box: +5.52961 -0.05004i V
  F_t: +0.00000 -0.00000i V
  Gamma_t small box: +0.00000 -0.00000i V
  Gamma_t large box: +0.00000 -0.00000i V
every check passed
```
